# Asymmetric step feeding and the onset of step bunching during growth: a numerical check

```python
"""
Result under test: a train of steps fed with constant asymmetry b has
    sigma(p) = F [ i sin p - b (1 - cos p) ],
where a terrace-width perturbation varies as exp(i p n + sigma t).
If diffusion makes b depend on terrace width l, b is replaced by
    b_e = d(l b)/dl.
Steps descend along +x; terrace n lies between step n and step n+1.
Fraction (1+b)/2 of its atoms joins step n, from the lower side;
fraction (1-b)/2 joins step n+1, from the upper side.
F: deposition rate (monolayer/s), D: diffusion constant (sites^2/s),
d_plus, d_minus: attachment lengths from below and from above (sites).
Lengths are in lattice sites; densities are excess adatoms per site.
"""
import numpy as np
from scipy.integrate import solve_ivp

F = 0.1
D = 1.0e6
mean_width = 50.0
d_plus = 45.0
d_minus = 5.0


def asymmetry(width, dp, dm):
    return (dm - dp) / (width + dp + dm)


def effective_asymmetry(width, dp, dm):
    return (dm - dp) * (dm + dp) / (width + dp + dm) ** 2


def sigma_formula(p, b):
    return F * (1j * np.sin(p) - b * (1 - np.cos(p)))


def diffuse(width, dp, dm, cells=20):
    """Finite-volume steady diffusion: density and fluxes to both edges."""
    h = width / cells
    left = D / (h / 2 + dp)
    right = D / (h / 2 + dm)
    matrix = np.zeros((cells, cells))
    for j in range(cells - 1):
        matrix[j, j] += D / h
        matrix[j + 1, j + 1] += D / h
        matrix[j, j + 1] -= D / h
        matrix[j + 1, j] -= D / h
    matrix[0, 0] += left
    matrix[-1, -1] += right
    density = np.linalg.solve(matrix, np.full(cells, F * h))
    return density, left * density[0], right * density[-1]


def constant_feed(b):
    return lambda w: (F * w * (1 + b) / 2, F * w * (1 - b) / 2)


def diffusion_feed(dp, dm):
    def feed(widths):
        fluxes = np.array([diffuse(w, dp, dm)[1:] for w in widths])
        return fluxes[:, 0], fluxes[:, 1]
    return feed


def widths_of(x, period):
    return np.append(x[1:], x[0] + period) - x


def positions_of(widths):
    return np.concatenate(([0.0], np.cumsum(widths[:-1])))


def velocities(x, period, feed):
    to_left_step, to_right_step = feed(widths_of(x, period))
    return to_left_step + np.roll(to_right_step, 1)


# Diffusion: feeding fractions for both signs and several widths.
for width in (3.0, 50.0, 400.0):
    for dp, dm in ((45.0, 5.0), (5.0, 45.0), (2.0, 0.3)):
        _, flux_left, flux_right = diffuse(width, dp, dm)
        b_numeric = (flux_left - flux_right) / (F * width)
        assert abs(flux_left + flux_right - F * width) < 1e-8 * F * width
        assert abs(b_numeric - asymmetry(width, dp, dm)) < 1e-8

# Constant asymmetry: integrate step positions and project on one mode.
number = 12
index = np.arange(number)
period = number * mean_width
duration = 3.0 / F
largest_mode_error = 0.0
for b in (-0.4, 0.0, 0.4):
    for k in (1, 3, 6):
        p = 2 * np.pi * k / number
        start = mean_width * (1 + 0.05 * np.cos(p * index))
        run = solve_ivp(
            lambda t, x: velocities(x, period, constant_feed(b)),
            (0, duration), positions_of(start), rtol=1e-10, atol=1e-9)
        assert run.success
        end = widths_of(run.y[:, -1], period)
        assert end.min() > 0
        wave = np.exp(-1j * p * index)
        factor = np.sum((end - mean_width) * wave)
        factor /= np.sum((start - mean_width) * wave)
        error = abs(factor / np.exp(sigma_formula(p, b) * duration) - 1)
        largest_mode_error = max(largest_mode_error, error)
assert largest_mode_error < 1e-5

# Sum of squared width deviations, for random widths of large amplitude.
rng = np.random.default_rng(4)
for b in (-0.4, 0.4):
    random_widths = mean_width * rng.uniform(0.3, 1.7, number)
    total = random_widths.sum()
    x = positions_of(random_widths)
    v = velocities(x, total, constant_feed(b))
    dt = 1e-3

    def spread(pos):
        return np.sum((widths_of(pos, total) - total / number) ** 2)

    measured = (spread(x + dt * v) - spread(x - dt * v)) / (2 * dt)
    differences = np.roll(random_widths, -1) - random_widths
    expected = -b * F * np.sum(differences ** 2)
    assert abs(measured / expected - 1) < 1e-6

# Diffusion-fed train: numerical Jacobian of the width equations.
def width_rates(widths, feed):
    v = velocities(positions_of(widths), widths.sum(), feed)
    return np.roll(v, -1) - v


largest_diffusion_error = 0.0
measured_pairing = {}
for label, dp, dm in (("inverse", d_plus, d_minus),
                      ("normal", d_minus, d_plus)):
    feed = diffusion_feed(dp, dm)
    uniform = np.full(number, mean_width)
    jacobian = np.zeros((number, number))
    shift = 0.01
    for j in range(number):
        change = np.zeros(number)
        change[j] = shift
        jacobian[:, j] = (width_rates(uniform + change, feed)
                          - width_rates(uniform - change, feed)) / (2 * shift)
    b_e = effective_asymmetry(mean_width, dp, dm)
    for k in range(number):
        p = 2 * np.pi * k / number
        mode = np.exp(1j * p * index)
        residual = jacobian @ mode - sigma_formula(p, b_e) * mode
        largest_diffusion_error = max(largest_diffusion_error,
                                      np.max(abs(residual)) / F)
    pair = (-1.0) ** index
    measured_pairing[label] = pair @ jacobian @ pair / number
assert largest_diffusion_error < 1e-5
assert measured_pairing["inverse"] > 0 > measured_pairing["normal"]
b_width = asymmetry(mean_width, d_plus, d_minus)
b_eff = effective_asymmetry(mean_width, d_plus, d_minus)
naive_pairing = sigma_formula(np.pi, b_width).real
assert abs(naive_pairing / measured_pairing["inverse"] - 1) > 0.5

# Pairing at finite amplitude, integrated with numerical diffusion fluxes.
s = d_plus + d_minus
delta_start = 0.01 * mean_width


def deposit_to(delta):
    top = ((mean_width + s) ** 2 * np.log(delta / delta_start)
           - (delta ** 2 - delta_start ** 2) / 2)
    return top / (2 * (d_plus - d_minus) * s)


pair_widths = mean_width + delta_start * np.array([1.0, -1.0, 1.0, -1.0])
pair_period = pair_widths.sum()
pair_feed = diffusion_feed(d_plus, d_minus)


def near_contact(t, x):
    return widths_of(x, pair_period).min() - 0.05 * mean_width


near_contact.terminal = True
pair_run = solve_ivp(lambda t, x: velocities(x, pair_period, pair_feed),
                     (0, 200), positions_of(pair_widths), events=near_contact,
                     rtol=1e-8, atol=1e-7, max_step=2.0)
assert len(pair_run.t_events[0]) == 1
deposit_numeric = F * pair_run.t_events[0][0]
deposit_formula = deposit_to(0.95 * mean_width)
assert abs(deposit_numeric / deposit_formula - 1) < 1e-4

# Largest excess coverage and its formula; the grid error is second order.
density, left_flux, right_flux = diffuse(mean_width, d_plus, d_minus, 400)
c = mean_width * (1 + b_width) / 2
coverage = F / D * (c ** 2 / 2 + c * d_plus)
assert abs(density.max() / coverage - 1) < 1e-4
assert coverage < 0.01 * abs(b_eff)

pairing_rate = sigma_formula(np.pi, b_eff).real
wide = 500.0
b_wide = asymmetry(wide, d_plus, d_minus)
b_eff_wide = effective_asymmetry(wide, d_plus, d_minus)

print(f"Deposition rate F = {F:.3f} monolayer/s")
print(f"Diffusion constant D = {D:.1e} sites^2/s")
print(f"Mean terrace width l = {mean_width:.1f} sites")
print(f"Attachment length from below d_plus = {d_plus:.1f} sites")
print(f"Attachment length from above d_minus = {d_minus:.1f} sites")
print(f"Numerical flux to step from below = {left_flux:.4f} sites/s")
print(f"Numerical flux to step from above = {right_flux:.4f} sites/s")
print(f"Uniform step velocity = {left_flux + right_flux:.4f} sites/s")
print(f"Asymmetry b = {b_width:.4f} (dimensionless)")
print(f"Effective asymmetry b_e = {b_eff:.4f} (dimensionless)")
for name, p in (("pi/6", np.pi / 6), ("pi/2", np.pi / 2), ("pi", np.pi)):
    value = sigma_formula(p, b_eff)
    print(f"p = {name}: Re sigma = {value.real:.6f} 1/s")
    print(f"p = {name}: Im sigma = {value.imag:.6f} 1/s")
print(f"Pairing rate from Jacobian, inverse = "
      f"{measured_pairing['inverse']:.6f} 1/s")
print(f"Pairing rate from Jacobian, normal = "
      f"{measured_pairing['normal']:.6f} 1/s")
print(f"Pairing rate if b were used for b_e = {naive_pairing:.6f} 1/s")
print(f"Pairing e-folding time = {1 / pairing_rate:.3f} s")
print(f"Pairing e-folding deposit = {F / pairing_rate:.3f} monolayers")
print(f"Initial pairing amplitude = {delta_start:.3f} sites")
print(f"Deposit to width 0.05 l, integration = "
      f"{deposit_numeric:.4f} monolayers")
print(f"Deposit to width 0.05 l, formula = "
      f"{deposit_formula:.4f} monolayers")
print(f"Deposit to contact, formula = "
      f"{deposit_to(mean_width):.4f} monolayers")
print(f"Time to contact, formula = {deposit_to(mean_width) / F:.3f} s")
linear_deposit = F * np.log(mean_width / delta_start) / pairing_rate
print(f"Deposit to contact, linear law = {linear_deposit:.4f} monolayers")
print(f"Maximum excess coverage = {coverage:.3e} monolayer")
print(f"Coverage divided by |b_e| = {coverage / abs(b_eff):.3e}")
print(f"Wide terrace width = {wide:.1f} sites")
print(f"Wide terrace b = {b_wide:.5f} (dimensionless)")
print(f"Wide terrace b_e = {b_eff_wide:.5f} (dimensionless)")
print(f"Largest relative error, constant-b modes = {largest_mode_error:.1e}")
print(f"Largest error / F, diffusion-fed modes = "
      f"{largest_diffusion_error:.1e}")
print("PASS")
```

Printed output:

```
Deposition rate F = 0.100 monolayer/s
Diffusion constant D = 1.0e+06 sites^2/s
Mean terrace width l = 50.0 sites
Attachment length from below d_plus = 45.0 sites
Attachment length from above d_minus = 5.0 sites
Numerical flux to step from below = 1.5000 sites/s
Numerical flux to step from above = 3.5000 sites/s
Uniform step velocity = 5.0000 sites/s
Asymmetry b = -0.4000 (dimensionless)
Effective asymmetry b_e = -0.2000 (dimensionless)
p = pi/6: Re sigma = 0.002679 1/s
p = pi/6: Im sigma = 0.050000 1/s
p = pi/2: Re sigma = 0.020000 1/s
p = pi/2: Im sigma = 0.100000 1/s
p = pi: Re sigma = 0.040000 1/s
p = pi: Im sigma = 0.000000 1/s
Pairing rate from Jacobian, inverse = 0.040000 1/s
Pairing rate from Jacobian, normal = -0.040000 1/s
Pairing rate if b were used for b_e = 0.080000 1/s
Pairing e-folding time = 25.000 s
Pairing e-folding deposit = 2.500 monolayers
Initial pairing amplitude = 0.500 sites
Deposit to width 0.05 l, integration = 11.1027 monolayers
Deposit to width 0.05 l, formula = 11.1027 monolayers
Deposit to contact, formula = 11.2005 monolayers
Time to contact, formula = 112.005 s
Deposit to contact, linear law = 11.5129 monolayers
Maximum excess coverage = 7.875e-05 monolayer
Coverage divided by |b_e| = 3.938e-04
Wide terrace width = 500.0 sites
Wide terrace b = -0.07273 (dimensionless)
Wide terrace b_e = -0.00661 (dimensionless)
Largest relative error, constant-b modes = 3.3e-08
Largest error / F, diffusion-fed modes = 4.0e-09
PASS
```
